**Random pair adsorption of O₂ on a row of sites**

The program tests the coverage θ = 1 − exp[−2(1 − e^(−τ))] and its jammed limit 1 − e⁻² for dissociative adsorption without diffusion. Here τ is the landing rate per empty pair multiplied by time, and E_n is the probability that n given consecutive sites are empty. It asserts that the rate equations for E_n hold for an arbitrary distribution on a 14-site ring, and that the full master equation reproduces E_1 to E_4 and the sticking law. The jammed limit is tested separately by successive landings on the ring, by random filling of large rings and by a recursion for open rows. The ring gives 0.864665, equal to the formula at the printed precision, and random filling gives 0.86453 with a standard error of 0.00050. For an example with rough parameters for RuO₂(110) at 300 K and 10⁻⁸ Torr, 99% of the jammed coverage is reached in 698 s. The output also shows that slow hopping slightly lowers the coverage, while a hopping barrier reduced by 0.2 eV raises it to 0.926 on the 14-site ring.

## Check in Python

```python
"""Irreversible dissociative adsorption of O2 on adjacent empty site pairs.

Result under test, for an initially empty infinite row without diffusion:
    coverage = 1 - exp(-2*(1 - exp(-tau))),  jammed coverage = 1 - exp(-2)
tau is landing rate per empty pair times time. E_n is the probability that
n given consecutive sites are empty: exp(-(n-1)*tau - 2*(1-exp(-tau))).
The independent road is the full master equation on a small periodic ring,
whose 2**sites states are bit patterns (1 = site filled by an O atom).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import expm_multiply


def run_formula(n, tau):
    return np.exp(-(n - 1) * tau - 2 * (1 - np.exp(-tau)))


def occupation(sites):
    states = np.arange(2**sites)
    return (states[:, None] >> np.arange(sites)) & 1


def make_generator(sites, landing=1.0, hop=0.0, desorb=0.0,
                   neighbour_factor=1.0, split=0.0):
    """hop: rate per atom and direction; desorb: rate per adjacent O pair;
    neighbour_factor: landing rate factor per filled outer neighbour;
    split: chance that one atom lands one site farther out, if free."""
    states = np.arange(2**sites)
    occ = occupation(sites)
    rows, cols, values = [], [], []

    def add(target, rate):
        used = rate > 0
        rows.append(target[used])
        cols.append(states[used])
        values.append(rate[used])

    for i in range(sites):
        j, left, right = (i + 1) % sites, (i - 1) % sites, (i + 2) % sites
        a, b = occ[:, i], occ[:, j]
        outer_left, outer_right = occ[:, left], occ[:, right]
        pair = (1 << i) | (1 << j)
        rate = landing * (1 - a) * (1 - b) * np.power(
            float(neighbour_factor), outer_left + outer_right)
        go_left = 0.5 * split * (1 - outer_left)
        go_right = 0.5 * split * (1 - outer_right)
        add(states | pair, rate * (1 - go_left - go_right))
        add(states | (1 << left) | (1 << j), rate * go_left)
        add(states | (1 << i) | (1 << right), rate * go_right)
        add(states ^ pair, hop * (a != b))
        add(states ^ pair, desorb * a * b)
    size = 2**sites
    gain = coo_matrix((np.concatenate(values),
                       (np.concatenate(rows), np.concatenate(cols))),
                      shape=(size, size)).tocsr()
    loss = np.asarray(gain.sum(axis=0)).ravel()
    return (gain - diags(loss)).tocsr()


def empty_start(sites):
    p = np.zeros(2**sites)
    p[0] = 1.0
    return p


def ring_coverage(p):
    sites = int(round(np.log2(len(p))))
    return float(p @ occupation(sites).mean(axis=1))


def empty_run(p, n):
    sites = int(round(np.log2(len(p))))
    empty = 1 - occupation(sites)
    run = np.ones_like(empty)
    for shift in range(n):
        run = run * np.roll(empty, -shift, axis=1)
    return float(p @ run.mean(axis=1))


def jammed_coverage(generator, sites):
    """Follow landing events one by one until no landing is possible."""
    loss = -generator.diagonal()
    gain = generator + diags(loss)
    active = loss > 1e-12
    p = empty_start(sites)
    for _ in range(sites // 2):
        weight = np.zeros_like(p)
        weight[active] = p[active] / loss[active]
        p = gain @ weight + np.where(active, 0.0, p)
    assert abs(p.sum() - 1) < 1e-10 and p[active].sum() < 1e-10
    return ring_coverage(p)


SITES = 14
theta_jam = 1 - np.exp(-2)
ideal = make_generator(SITES)
rng = np.random.default_rng(12345)

# The rate equations for empty runs hold for any distribution on the ring.
arbitrary = rng.random(2**SITES)
arbitrary /= arbitrary.sum()
change = ideal @ arbitrary
for n in range(1, 6):
    expected = (-(n - 1) * empty_run(arbitrary, n)
                - 2 * empty_run(arbitrary, n + 1))
    assert abs(empty_run(change, n) - expected) < 1e-11

# Time-dependent run probabilities and sticking from the master equation.
largest_error = 0.0
for tau in (0.3, 0.8, 2.0):
    p = expm_multiply(ideal * tau, empty_start(SITES))
    for n in range(1, 5):
        error = abs(empty_run(p, n) - run_formula(n, tau))
        largest_error = max(largest_error, error)
    vacant = 1 - ring_coverage(p)
    sticking = vacant * (1 + 0.5 * np.log(vacant))
    assert abs(empty_run(p, 2) - sticking) < 2e-5
assert largest_error < 2e-5  # finite ring

# Jamming from successive landings on the ring.
ring_jam = jammed_coverage(ideal, SITES)
assert abs(ring_jam - theta_jam) < 1e-5  # finite ring

# Jamming from random filling of large rings: a refused pair stays refused,
# so trying every pair once in random order is the same process.
samples = []
for _ in range(40):
    length = 10000
    filled = [False] * length
    for i in rng.permutation(length).tolist():
        j = (i + 1) % length
        if not filled[i] and not filled[j]:
            filled[i] = filled[j] = True
    samples.append(sum(filled) / length)
mc_mean = np.mean(samples)
mc_error = np.std(samples, ddof=1) / np.sqrt(len(samples))
assert abs(mc_mean - theta_jam) < 4 * mc_error  # sampling noise

# Mean vacancies left in an open row, by the place of the first landing.
vacancies = [0.0, 1.0]
for n in range(2, 201):
    vacancies.append(2 * sum(vacancies[:n - 1]) / (n - 1))
for n in (30, 65, 200):
    assert abs(vacancies[n] - (n + 2) * np.exp(-2)) < 1e-10

# Example: rough typical values for Ru site rows on RuO2(110).
temperature = 300.0
pressure_torr = 1e-8
site_nm, row_nm = 0.31, 0.64
sticking0 = 0.7
exposure = 1800.0
attempt = 1e13
hop_barrier, desorb_barrier = 1.1, 1.2
barrier_shift = 0.2
row_length_nm = 20.0
repulsion = 0.02
split_chance = 0.1

kT_joule = const.k * temperature
kT = kT_joule / const.e
mass = 2 * 15.999 * const.atomic_mass
pressure = pressure_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * kT_joule)
mean_inward = quad(lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi),
                   0, np.inf)[0]
flux_check = pressure / kT_joule * np.sqrt(kT_joule / mass) * mean_inward
assert abs(flux / flux_check - 1) < 1e-8
rate = sticking0 * flux * site_nm * row_nm * 1e-18
tau_end = rate * exposure
theta_end = 1 - run_formula(1, tau_end)
mean_field = 1 - 1 / (1 + 2 * tau_end)
u99 = -0.5 * np.log(1 - 0.99 * theta_jam)
time99 = -np.log(1 - u99) / rate
p99 = expm_multiply(ideal * (rate * time99), empty_start(SITES))
assert abs(ring_coverage(p99) / theta_jam - 0.99) < 2e-5


def end_coverage(**extra):
    g = make_generator(SITES, landing=rate, **extra)
    return ring_coverage(expm_multiply(g * exposure, empty_start(SITES)))


hop = attempt * np.exp(-hop_barrier / kT)
fast_hop = attempt * np.exp(-(hop_barrier - barrier_shift) / kT)
desorb = attempt * np.exp(-desorb_barrier / kT)
base = end_coverage()
assert abs(base - theta_end) < 2e-5
with_hop = end_coverage(hop=hop)
with_fast_hop = end_coverage(hop=fast_hop)
with_desorb = end_coverage(desorb=desorb)
assert with_fast_hop > theta_jam + 0.01  # diffusion defeats the limit
kB_ev = const.k / const.e
hop_temperature = hop_barrier / (kB_ev * np.log(attempt * exposure))
desorb_temperature = desorb_barrier / (kB_ev * np.log(attempt * exposure))

factor = np.exp(-repulsion / kT)
variants = {}
for name, options in (("repulsion", {"neighbour_factor": factor}),
                      ("split", {"split": split_chance})):
    small = jammed_coverage(make_generator(12, **options), 12)
    large = jammed_coverage(make_generator(SITES, **options), SITES)
    assert abs(small - large) < 1e-3  # ring-size convergence
    variants[name] = large
row_sites = int(round(row_length_nm / site_nm))
row_coverage = 1 - vacancies[row_sites] / row_sites

print(f"Jammed coverage, formula: {theta_jam:.6f}")
print(f"Vacant fraction at jamming: {np.exp(-2):.6f}")
print(f"Jammed coverage, {SITES}-site ring: {ring_jam:.6f}")
print(f"Jammed coverage, random filling: {mc_mean:.5f}")
print(f"Standard error of random filling: {mc_error:.5f}")
print(f"Largest run-probability error on ring: {largest_error:.1e}")
print(f"Temperature: {temperature:.0f} K")
print(f"O2 pressure: {pressure_torr:.1e} Torr")
print(f"Site spacing (rough): {site_nm:.2f} nm")
print(f"Row spacing (rough): {row_nm:.2f} nm")
print(f"Initial sticking (rough): {sticking0:.2f}")
print(f"O2 flux: {flux * 1e-18:.4f} nm^-2 s^-1")
print(f"Landing rate per empty pair: {rate:.4e} s^-1")
print(f"Exposure time: {exposure:.0f} s")
print(f"Scaled exposure tau: {tau_end:.3f}")
for seconds in (60, 200, 600):
    value = 1 - run_formula(1, rate * seconds)
    print(f"Coverage after {seconds} s: {value:.4f}")
print(f"Coverage at end of exposure: {theta_end:.6f}")
print(f"Uncorrelated-site estimate at end: {mean_field:.4f}")
print(f"Time to 99% of jammed coverage: {time99:.0f} s")
half_sticking = 0.5 * (1 + 0.5 * np.log(0.5))
print(f"Relative sticking at coverage 0.5: {half_sticking:.4f}")
print(f"O atom density at jamming: {theta_jam/(site_nm*row_nm):.3f} nm^-2")
print(f"Attempt frequency (rough): {attempt:.1e} s^-1")
print(f"Hopping barrier (rough): {hop_barrier:.2f} eV")
print(f"Hops per atom and direction, if free: {hop * exposure:.2e}")
print(f"Coverage change from hopping: {with_hop - base:+.2e}")
print(f"Lowered hopping barrier: {hop_barrier-barrier_shift:.2f} eV")
print(f"Hops at lowered barrier, if free: {fast_hop * exposure:.2f}")
print(f"Coverage at lowered barrier: {with_fast_hop:.4f}")
print(f"Temperature for one hop in exposure: {hop_temperature:.0f} K")
print(f"Desorption barrier (rough): {desorb_barrier:.2f} eV")
print(f"Desorptions per O pair in exposure: {desorb * exposure:.2e}")
print(f"Coverage change from desorption: {with_desorb - base:+.2e}")
print(f"Temperature for one desorption: {desorb_temperature:.0f} K")
print(f"Finite row length (rough): {row_length_nm:.0f} nm")
print(f"Sites in finite row: {row_sites}")
print(f"Jammed coverage of finite row: {row_coverage:.4f}")
print(f"Trial barrier rise per filled neighbour: {repulsion:.2f} eV")
print(f"Landing factor per filled neighbour: {factor:.3f}")
print(f"Jammed coverage with repulsion: {variants['repulsion']:.4f}")
print(f"Trial chance of wider atom separation: {split_chance:.2f}")
print(f"Jammed coverage with separation: {variants['split']:.4f}")
print("OK")
```

It prints:

```
Jammed coverage, formula: 0.864665
Vacant fraction at jamming: 0.135335
Jammed coverage, 14-site ring: 0.864665
Jammed coverage, random filling: 0.86453
Standard error of random filling: 0.00050
Largest run-probability error on ring: 1.0e-08
Temperature: 300 K
O2 pressure: 1.0e-08 Torr
Site spacing (rough): 0.31 nm
Row spacing (rough): 0.64 nm
Initial sticking (rough): 0.70
O2 flux: 0.0359 nm^-2 s^-1
Landing rate per empty pair: 4.9793e-03 s^-1
Exposure time: 1800 s
Scaled exposure tau: 8.963
Coverage after 60 s: 0.4034
Coverage after 200 s: 0.7167
Coverage after 600 s: 0.8503
Coverage at end of exposure: 0.864630
Uncorrelated-site estimate at end: 0.9472
Time to 99% of jammed coverage: 698 s
Relative sticking at coverage 0.5: 0.3267
O atom density at jamming: 4.358 nm^-2
Attempt frequency (rough): 1.0e+13 s^-1
Hopping barrier (rough): 1.10 eV
Hops per atom and direction, if free: 5.97e-03
Coverage change from hopping: -2.60e-04
Lowered hopping barrier: 0.90 eV
Hops at lowered barrier, if free: 13.68
Coverage at lowered barrier: 0.9264
Temperature for one hop in exposure: 341 K
Desorption barrier (rough): 1.20 eV
Desorptions per O pair in exposure: 1.25e-04
Coverage change from desorption: -1.18e-05
Temperature for one desorption: 372 K
Finite row length (rough): 20 nm
Sites in finite row: 65
Jammed coverage of finite row: 0.8605
Trial barrier rise per filled neighbour: 0.02 eV
Landing factor per filled neighbour: 0.461
Jammed coverage with repulsion: 0.8434
Trial chance of wider atom separation: 0.10
Jammed coverage with separation: 0.8434
OK
```
